\section{What goes wrong}

A single-site coherent-potential (CPA) calculation for a random alloy $A_{c_A}B_{c_B}$ returns one net sphere charge per species, $\bar q_A$ and $\bar q_B$, with $c_A\bar q_A+c_B\bar q_B=0$. The plain construction of the one-electron potential places each atom in a medium whose sites carry the average charge, which is zero, so the intersite electrostatic (Madelung) potential and energy are dropped. The self-consistency then minimises the on-site energy alone and misses the Coulomb gain that favours a larger charge transfer. In the example of Section~5 this underestimates the charge transfer ($0.120$ instead of $0.166$) and places the energy $3.9\times10^{-4}$ Ha per site too high. The argument for dropping these terms is that the neighbours of a site in a random alloy average to neutrality. That holds for their occupations and fails for their charges.

Hartree units are used. The $N$ sites form a Bravais lattice with nearest-neighbour distance $R_1$, coordination $Z$ and cell volume $\Omega$. The charge $q_i$ is positive for an electron deficit, and only monopoles are kept. With $M_{ij}=1/R_{ij}$ and $M_{ii}=0$,
\begin{equation}
V_i=\sum_j M_{ij}q_j,\qquad E_M=\frac{1}{2N}\sum_i q_iV_i=\tfrac12\langle q_iV_i\rangle .
\end{equation}
An electron feels $-V_i$. The occupation variable is $\sigma_i=\sigma_A=-c_B$ on $A$ sites and $\sigma_i=\sigma_B=c_A$ on $B$ sites, so $\langle\sigma\rangle=-c_Ac_B+c_Bc_A=0$ and $\langle\sigma^2\rangle=c_Ac_B^2+c_Bc_A^2=c_Ac_B$. Without short-range order the $\sigma_i$ of different sites of the infinite crystal are independent. A bar denotes an average over the sites of one species $s$. Neutrality gives $\bar q_s=\sigma_s\Delta q$ with $\Delta q=\bar q_B-\bar q_A$, hence $\sum_sc_s\bar q_s^2=c_Ac_B\Delta q^2$.

The vanishing result follows from the extra assumption $q_i=\sigma_i\Delta q$: every atom carries the charge of its species whatever its neighbours. Then $\langle q_iq_j\rangle=0$ for $i\ne j$ and $E_M=0$. The same assumption gives
\begin{equation}
\langle V_0^2\rangle=\sum_{j,l}\frac{\langle q_jq_l\rangle}{R_jR_l}=c_Ac_B\Delta q^2\sum_{j\neq0}\frac1{R_j^2}\approx c_Ac_B\Delta q^2\int^{R_{\max}}\frac{4\pi R^2\,dR}{\Omega R^2},
\end{equation}
which grows linearly with the size of the crystal. Potential differences that grow without bound cannot persist in a metal: electrons move until they are screened, and the charges then depend on the environment.

\section{Periodic cells}

Coulomb sums are made definite in a periodic cell of $N=L^3$ sites. Let $\phi_L(\mathbf R)$ be the potential of a unit charge, its supercell images and a uniform neutralising background, with zero spatial mean and with the bare $1/r$ removed at $\mathbf R=0$; set $M_{ij}=\phi_L(\mathbf R_i-\mathbf R_j)$. For neutral charge sets the backgrounds cancel. Let $\xi=\phi_1(0)$. Scaling all lengths by $L$ gives $\phi_L(0)=\xi/L$. Superposing the $N$ shifted supercell lattices rebuilds the primitive lattice, so $\sum_j\phi_L(\mathbf R_j)=\xi$. The transform $M(\mathbf k)=\sum_jM_{0j}e^{-i\mathbf k\cdot\mathbf R_j}$ on the $N$ mesh points therefore equals $\xi$ at $\mathbf k=0$. For $\mathbf k\ne0$ it is the potential at a site of a charge wave on the primitive lattice, independent of $L$. In its reciprocal-lattice series $\frac{4\pi}{\Omega}\sum_{\mathbf G}|\mathbf k+\mathbf G|^{-2}$ minus the self term, everything except $\mathbf G=0$ tends to $\xi$, so
\begin{equation}\label{smallk}
M(\mathbf k)=\frac{4\pi}{\Omega k^2}+\xi+O(k^2).
\end{equation}
The inverse transform at the origin reads $\xi/L=\xi/N+\frac1N\sum_{\mathbf k\ne0}M(\mathbf k)$, that is
\begin{equation}\label{mL}
m_L\equiv\frac1N\sum_{\mathbf k\neq0}M(\mathbf k)=\xi\left(\frac1L-\frac1{L^3}\right)\to0,\qquad \langle M\rangle_{BZ}=0 .
\end{equation}

At fixed composition $\sum_j\sigma_j=0$. Averaging this with $\sigma_i=\sigma_s$ held fixed, and using the equivalence of all other sites, gives $\langle\sigma_j|i\in s\rangle=-\sigma_s/(N-1)$ and $\langle\sigma_i\sigma_j\rangle=-c_Ac_B/(N-1)$ for $j\neq i$. For any translation-invariant kernel $X_{ij}$, with $\sum_{j\ne0}X_{0j}=X(\mathbf k{=}0)-X_{00}$,
\begin{equation}\label{lemma}
X_{00}-\frac{X(0)-X_{00}}{N-1}=\frac{NX_{00}-X(0)}{N-1}=f_N\,\frac1N\sum_{\mathbf k\ne0}X(\mathbf k),\qquad f_N=\frac{N}{N-1}.
\end{equation}
Multiplied by $\sigma_s$ this is $\langle\sum_jX_{ij}\sigma_j|i\in s\rangle$; multiplied by $c_Ac_B$ it is $\langle\frac1N\sum_{ij}\sigma_iX_{ij}\sigma_j\rangle$.

For uncorrelated charges $X=M$ gives $E_M=\frac12c_Ac_B\Delta q^2f_Nm_L\to0$, and $X=M^2$ gives $\langle V^2\rangle=c_Ac_B\Delta q^2f_NW_L$ with $W_L=\frac1N\sum_{\mathbf k\neq0}M(\mathbf k)^2$. The size dependence of such a mesh average comes from the singular terms at $\mathbf k=0$; since the mesh points scale as $1/L$, a term $k^{-p}$ contributes $L^{p-3}$. Squaring \eqref{smallk} gives a $k^{-4}$ term, hence $AL$, and the term $2\xi\cdot4\pi/\Omega k^2$, whose size dependence is $2\xi\cdot\xi/L$ because \eqref{mL} shows that $4\pi/\Omega k^2$ produces $\xi/L$. Thus $W_L=AL+B+2\xi^2/L+O(L^{-3})$. For fcc, $\xi=-3.2420/R_1$, and for $L=8,12,24$ one finds $m_LR_1=-0.3989,-0.2683,-0.1348$ while $W_LR_1^2=7.483,\,14.779,\,38.376$. After removal of $2\xi^2/L$ the two slopes are $2.043$ and $2.039$ in units of $1/R_1^2$.

\section{A counter-example worked in full}

Take a perfectly random fcc alloy in which every unlike bond transfers a charge $\lambda$:
\begin{equation}
q_i=\lambda\sum_{k\in nn(i)}(\sigma_i-\sigma_k)=Q\Big(\sigma_i-\frac1Z\sum_{k\in nn(i)}\sigma_k\Big),\qquad Q=Z\lambda .
\end{equation}
Each bond term appears twice with opposite signs, so the total charge is zero. In the infinite crystal the neighbours average to zero, so $\bar q_s=Q\sigma_s$ and $\Delta q=Q$. These are all the data a single-site theory sees, and they coincide with those of the uncorrelated model.

The mean potential on species $s$ is exactly
\begin{equation}\label{cond}
\bar V_s=\sum_{j\neq i}\frac{\langle q_j|i\in s\rangle}{R_{ij}} .
\end{equation}
The charge $q_j$ contains $\sigma_i$ only when $j$ is a neighbour of $i$, with coefficient $-Q/Z$, and all other occupations average to zero. So $\langle q_j|i\in s\rangle=-\bar q_s/Z$ on the $Z$ neighbours and zero beyond. The atom is surrounded on average by the charge $-\bar q_s$ at distance $R_1$, and
\begin{equation}
\bar V_s=Z\cdot\frac{-\bar q_s/Z}{R_1}=-\frac{\bar q_s}{R_1},\qquad \tfrac12\sum_sc_s\bar q_s\bar V_s=-\frac{c_Ac_B\Delta q^2}{2R_1}.
\end{equation}

The full Madelung energy is larger in magnitude. Write $q_i=Q\sum_l\eta_{il}\sigma_l$, where $\eta$ is $1$ for $l=i$ and $-1/Z$ for neighbours. Then $\langle q_iq_j\rangle=Q^2c_Ac_B\sum_l\eta_{il}\eta_{jl}$, and translation invariance turns the sum over $l$ and $i,j$ into $N$ copies of $l=0$:
\begin{equation}
E_M=\tfrac12Q^2c_Ac_B\sum_{i\neq j}\frac{\eta_{i0}\eta_{j0}}{R_{ij}}
=Q^2c_Ac_B\Big[-\frac{1}{R_1}+\frac1{2Z^2}\sum_{m\neq n}\frac1{R_{mn}}\Big].
\end{equation}
This is the Coulomb energy of one neutral cluster. The first term collects $Z$ centre--shell pairs of $-1/(ZR_1)$, and $m,n$ run over the shell. In units of half the cubic lattice constant the twelve neighbours are the permutations of $(\pm1,\pm1,0)$ and $R_1^2=2$. From $(1,1,0)$, the points $(1,0,\pm1),(0,1,\pm1)$ lie at squared distance $2$; $(1,-1,0),(-1,1,0)$ at $4$; $(-1,0,\pm1),(0,-1,\pm1)$ at $6$; $(-1,-1,0)$ at $8$. Per vertex,
\begin{equation}
\sum_n\frac{R_1}{R_{mn}}=4+\frac2{\sqrt2}+\frac4{\sqrt3}+\frac12=8.22361,
\end{equation}
\begin{equation}
E_M=-\beta\,\frac{c_Ac_B\Delta q^2}{R_1},\qquad\beta=1-\frac{12\times8.22361}{2\times144}=0.65735 .
\end{equation}
A random alloy with the same species charges as the uncorrelated one thus has a finite negative Madelung energy. Sampling of 512-site cells gives $\beta=0.6574$ after division by the fixed-composition factor $f_N$ of \eqref{lemma}.

The excess over $\frac12$ comes from fluctuations within a species. With $q_i=\bar q_s+\delta q_i$ and $V_i=\bar V_s+\delta V_i$, the cross terms vanish in each species average:
\begin{equation}\label{split}
E_M=\tfrac12\sum_sc_s\bar q_s\bar V_s+\tfrac12\sum_sc_s\langle\delta q\,\delta V\rangle_s .
\end{equation}
Here $\delta q_i=-(Q/Z)\sum_k\sigma_k$, and $\langle\sigma_kV_i\rangle$ is $Qc_Ac_B$ times the potential at the shell site $i$ of the cluster centred on $k$, namely $(1-8.22361/12)/R_1$. The $Z$ equal terms give $-\frac12(1-8.22361/12)=-0.15735$ in units of $c_Ac_B\Delta q^2/R_1$, which is $-(\beta-\frac12)$. The charge rule of this example was imposed, so it fixes neither the range of the screening nor which of $\frac12$ and $0.657$ belongs in the total energy.

\section{The general statement and its proof}

\subsection{Local response and the energy functional}

Consider one orbital (two spins) on a site embedded in a fixed medium with hybridisation $\Delta(z)$, the Fermi level at zero, and $\mathcal G(z)=1/(z-\varepsilon-\Delta(z))$. The occupation is $n=2T\sum_\omega\mathcal G(i\omega)e^{i\omega0^+}$ over Matsubara frequencies. Since $d\mathcal G/d\varepsilon=\mathcal G^2$,
\begin{equation}\label{chi}
\chi\equiv-\frac{dn}{d\varepsilon}=-2T\sum_\omega\mathcal G(i\omega)^2 .
\end{equation}
Insert $\mathcal G=\sum_mw_m/(i\omega-E_m)$ with $w_m\ge0$. Partial fractions and $T\sum_\omega e^{i\omega0^+}/(i\omega-x)=f(x)$ give $T\sum_\omega[(i\omega-x)(i\omega-y)]^{-1}=[f(x)-f(y)]/(x-y)\le0$, because the Fermi function decreases; so $\chi>0$. The level is raised by $U\delta n$ through the on-site repulsion, taken as the Hartree energy $\frac12Un^2$, and lowered by an outside electrostatic potential $V$: $\delta\varepsilon=U\delta n-V$. With $\delta n=-\chi\,\delta\varepsilon$ this becomes $-\delta n/\chi=U\delta n-V$, and since the change of net charge is $-\delta n$,
\begin{equation}
\frac{dV}{dq}=-a,\qquad a=U+\frac1\chi .
\end{equation}
Let $b$ be the charge at $V=0$. A local energy $E_{loc}(q)$ reproduces this response if $E_{loc}+qV$ is stationary, $E_{loc}'=-V=a(q-b)$, so $E_{loc}=\frac a2(q-b)^2$. Adding the Coulomb energy gives the charge-excess functional
\begin{equation}\label{cef}
E=\sum_i\frac{a_i}{2}(q_i-b_i)^2+\frac12\sum_{ij}M_{ij}q_iq_j,\qquad\sum_iq_i=0,
\end{equation}
with $a_i,b_i$ fixed by the species. Three assumptions enter: the response is linear over the range of $V_i$; the charge of a site responds only to its own potential shift; and $E$ is convex, which $\min_sa_s+M(\mathbf k)>0$ for all $\mathbf k\ne0$ guarantees. For fcc the lowest mesh value is $M=-1.6366/R_1$; for $a_A=a_B=a$, a value of $a$ below $1.6366/R_1$ makes the functional unstable to a charge wave.

\subsection{Statement}

At the minimum of \eqref{cef}, for a binary alloy with $\Delta q\ne0$:

(i) every site obeys $V_i=\mu-a_s(q_i-b_s)$, in any configuration;

(ii) the species means obey $\bar V_s=-\alpha\bar q_s/R_1$ with one $\alpha$ for both species, independent of $b_A,b_B$;

(iii) the energy per site is exactly
\begin{equation}\label{ess}
\frac EN=\sum_sc_s\frac{a_s}2(\bar q_s-b_s)^2+E_{SIM},\qquad E_{SIM}=-\frac{\alpha}{2R_1}c_Ac_B\Delta q^2,
\end{equation}
while $E_M=E_{SIM}-\frac12\sum_sc_sa_s\langle\delta q^2\rangle_s$;

(iv) for $a_A=a_B=a$ in the infinite random alloy, $\alpha=R_1(a-1/G_{00})$ with $G_{00}=\langle(a+M(\mathbf k))^{-1}\rangle_{BZ}$, and $0<\alpha<aR_1$.

The subscript stands for the screened impurity model. Screening entirely by the first shell gives $\alpha=1$, but $\alpha=1$ can also occur when several shells carry charge.

\subsection{Proof of (i)--(iii)}

Differentiating $E-\mu\sum_iq_i$ with respect to $q_i$, and using $M_{ij}=M_{ji}$ to cancel the factor $\frac12$, gives $a_i(q_i-b_i)+V_i-\mu=0$, which is (i). The common shift of the Fermi level against the electrostatic zero that keeps the cell neutral is $-\mu$.

The site average of the potential is $\frac1N\sum_jq_j\sum_iM_{ij}=\frac\xi N\sum_jq_j=0$, so $c_A\bar V_A+c_B\bar V_B=0$, the same relation that the charges obey. Hence $\bar V_s=\sigma_s\Delta V$, and $\bar V_s/\bar q_s=\Delta V/\Delta q\equiv-\alpha/R_1$ for both species. The term of \eqref{cef} linear in $q$ is
\begin{equation}
-\sum_ia_ib_iq_i=-a_Ab_A\sum_iq_i-(a_Bb_B-a_Ab_A)\sum_{i\in B}q_i ,
\end{equation}
and the first piece vanishes by neutrality. The minimiser of a convex quadratic form is proportional to its linear source, so all $q_i$ and $V_i$ scale with $a_Bb_B-a_Ab_A$, and the ratio $\alpha$ does not depend on the $b_s$. This proves (ii).

Subtracting from (i) its species average gives $\delta V_i=-a_s\delta q_i$. In \eqref{split} the first term is $-\frac{\alpha}{2R_1}\sum_sc_s\bar q_s^2=E_{SIM}$ and the second is $-\frac12\sum_sc_sa_s\langle\delta q^2\rangle_s$. The on-site energy splits in the same way:
\begin{equation}
\sum_sc_s\frac{a_s}2\langle(\bar q_s-b_s+\delta q)^2\rangle_s=\sum_sc_s\frac{a_s}2(\bar q_s-b_s)^2+\frac12\sum_sc_sa_s\langle\delta q^2\rangle_s .
\end{equation}
The fluctuation terms cancel in the sum, which proves (iii). Moreover, the right side of \eqref{ess}, read as a function of the $\bar q_s$ at fixed $\alpha$ and with neutrality imposed by a multiplier, is stationary when $a_s(\bar q_s-b_s)-\alpha\bar q_s/R_1=\mu$. This is the species average of (i), so the single-site functional returns the true mean charges.

Two errors are excluded by this result. Defining $\beta$ by $E_M=-\beta\alpha c_Ac_B\Delta q^2/R_1$, part (iii) gives $\beta=\frac12+R_1\sum_sc_sa_s\langle\delta q^2\rangle_s/(2\alpha c_Ac_B\Delta q^2)$, so $\beta>\frac12$ whenever charges fluctuate and $\alpha>0$, as it is in the random alloy of part (iv). Adding this full $E_M$ to a single-site energy evaluated at the mean charges counts the Coulomb gain of the fluctuations and omits their equal on-site cost. It also breaks the variational property, since the derivative of $-\beta\alpha\bar q^2/R_1$ is $-2\beta\alpha\bar q/R_1$, which equals $\bar V$ only for $\beta=\frac12$. The second error is to read $\alpha/R_1$ from the slope of a scatter plot of $V_i$ against $q_i$ for one species. That slope is $-a_s$, the local response of the atom in its medium; $-\alpha/R_1$ is the slope of the line through the origin and the two centres of the clouds.

Parts (i)–(iii) are now proved: within the charge-excess functional, the single-site energy with $E_{SIM}$ is exact and returns the true mean charges. It remains to prove (iv), which gives the value and sign of $\alpha$ for equal $a$ in the infinite random alloy, and to treat the limits, the worked example and the numerical check.
